**Atom count of a copper cube one mean free path wide**

The program evaluates $N=4(L/a)^3$, where $a$ is the fcc lattice parameter and $L$ the cube edge, and finds $5.04\times10^6$ atoms for $a=0.361$ nm and $L=39$ nm. It asserts that a site-by-site count in a tilted cube agrees with this formula within 0.2%, and that the periodic supercell of 108 cells per edge has 5,038,848 sites. It also asserts the free-electron relation $\lambda=\hbar k_F/(ne^2\rho)$ against a thermal Boltzmann integral, where $\lambda$ is the mean free path, $k_F$ the Fermi wavevector, $n$ the electron density and $\rho$ the resistivity. For $\rho=1.7\ \mu\Omega\,$cm the output gives $\lambda=38.7$ nm. Further assertions cover the count of plane-wave states, simulated free flights, the energy step between allowed wavevectors, the high-temperature series of the Bloch–Grüneisen integral, and the Fermi-surface area routine. At 378 K the Bloch–Grüneisen law with a fixed Debye temperature of 320 K gives a mean free path of 30.2 nm, and a cube of that width holds $2.35\times10^6$ atoms. The last digits of both depend on the rough Debye temperature and on leaving out its fall with thermal expansion. The one-band Fermi-surface model, with the chosen second-neighbour ratio of 0.10, gives an area close to that of the free-electron sphere and an atom number near five million. It illustrates the effect of the surface's shape but does not give its size for real copper.

## Numerical check

```python
"""Number of atoms in a copper cube one electron mean free path wide.

Result under test: N = 4 (L/a)^3, about five million for L = 39 nm.
a: fcc lattice parameter, L: cube edge, n: atom (= electron) density,
rho: resistivity, lam: mean free path, kF, vF, EF: free-electron values.
Free electrons give lam = hbar kF / (n e^2 rho).
Material inputs are rough typical values for copper.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.spatial.transform import Rotation

a = 0.361e-9
L = 39e-9
rho = 1.7e-8
T_room, T_use = 300.0, 378.0
T_debye = 320.0
alpha = 17e-6
hbar, e, m_e, kB = sc.hbar, sc.e, sc.m_e, sc.k

# Atom number from the density, and for a whole number of cells
n = 4 / a**3
N = n * L**3
cells = round(L / a)
N_cell = 4 * cells**3

# Count fcc sites (integer triples with even sum, unit a/2) in a tilted cube
rot = Rotation.from_rotvec([0.3, 0.7, 0.4]).as_matrix()
half_edge = L / a
reach = int(np.ceil(np.sqrt(3) * half_edge)) + 2
axis = np.arange(-reach, reach + 1)
J, K = np.meshgrid(axis, axis, indexing="ij")
shift = np.array([0.23, 0.41, 0.67])
counted = 0
for i in axis:
    inside = (i + J + K) % 2 == 0
    for row in rot:
        coord = (row[0] * (i + shift[0]) + row[1] * (J + shift[1])
                 + row[2] * (K + shift[2]))
        inside &= np.abs(coord) < half_edge
    counted += int(np.count_nonzero(inside))
# surface sites make the count differ slightly from density times volume
assert abs(counted / N - 1) < 2e-3
assert 4.5e6 < counted < 5.5e6

# Count the sites of the periodic supercell
s = np.arange(2 * cells)
plane = s[:, None] + s[None, :]
periodic_count = sum(int(np.count_nonzero((plane + i) % 2 == 0)) for i in s)
assert periodic_count == N_cell

# Fermi wavevector, tested by counting plane waves in a smaller periodic box
kF = (3 * np.pi**2 * n) ** (1 / 3)
box_cells = 40
radius = kF * box_cells * a / (2 * np.pi)
q = np.arange(-int(radius) - 1, int(radius) + 2)
q2 = q[:, None, None]**2 + q[None, :, None]**2 + q[None, None, :]**2
states = 2 * np.count_nonzero(q2 <= radius**2)
assert abs(states / (4 * box_cells**3) - 1) < 0.01

# Mean free path, tested by the thermal Boltzmann integral in k space
lam = hbar * kF / (n * e**2 * rho)
vF = hbar * kF / m_e
EF = hbar**2 * kF**2 / (2 * m_e)
tau = lam / vF
k = np.linspace(0.9 * kF, 1.1 * kF, 20001)
E_k = hbar**2 * k**2 / (2 * m_e)
v_k = hbar * k / m_e
edge = 1 / (4 * kB * T_room * np.cosh((E_k - EF) / (2 * kB * T_room))**2)
angle = quad(lambda c: c**2, -1, 1)[0]
integrand = 2 * np.pi * k**2 * angle * v_k**2 * (lam / v_k) * edge
sigma = 2 * e**2 / (2 * np.pi)**3 * trapezoid(integrand, k)
assert abs(sigma * rho - 1) < 1e-3
assert abs(lam - L) < 1e-9

# Free flights with a constant small scattering chance per step
rng = np.random.default_rng(4)
step = 1e-3
flights = step * rng.geometric(step, size=400000)
crossing = np.mean(flights > 1)
assert abs(np.mean(flights) - 1) < 0.01
assert abs(crossing - np.exp(-1)) < 0.005

# Energy step between allowed wavevectors in a cube of edge lam
dk = 2 * np.pi / lam
E_step = hbar**2 * ((kF + dk / 2)**2 - (kF - dk / 2)**2) / (2 * m_e)
width = hbar / tau
assert abs(E_step / width / (2 * np.pi) - 1) < 1e-6


# Phonon resistivity at the temperature of use (Bloch-Grueneisen law)
def bloch(T):
    X = T_debye / T
    integral = quad(lambda x: x**5 / (4 * np.sinh(x / 2)**2), 0, X)[0]
    return integral / X**5


for T in (T_room, T_use):
    X = T_debye / T
    series = (1 - X**2 / 18 + X**4 / 480) / (4 * X)
    assert abs(bloch(T) / series - 1) < 5e-4
rho_ratio = bloch(T_use) / bloch(T_room)
L_hot = L / rho_ratio
N_hot = n * L_hot**3

# Fermi-surface area by a smeared delta function; coordinates are k a/2
M = 160
u = (np.arange(M) + 0.5) * np.pi / M
x, y, z = u[:, None, None], u[None, :, None], u[None, None, :]


def octant_area(energy, speed, level, smear):
    delta = np.exp(-0.5 * ((energy - level) / smear)**2)
    delta /= smear * np.sqrt(2 * np.pi)
    return np.sum(delta * speed) * (np.pi / M)**3


R = kF * a / 2
sphere_E = (x**2 + y**2 + z**2) / 4
sphere_area = 8 * octant_area(sphere_E, np.sqrt(sphere_E), R**2 / 4, 0.03)
assert abs(sphere_area / (4 * np.pi * R**2) - 1) < 0.01

r2 = 0.1
cx, cy, cz = np.cos(x), np.cos(y), np.cos(z)
band = -(cx * cy + cy * cz + cz * cx)
band = band - r2 * (np.cos(2 * x) + np.cos(2 * y) + np.cos(2 * z))
gx = np.sin(x) * (cy + cz) + 2 * r2 * np.sin(2 * x)
gy = np.sin(y) * (cz + cx) + 2 * r2 * np.sin(2 * y)
gz = np.sin(z) * (cx + cy) + 2 * r2 * np.sin(2 * z)
speed = np.sqrt(gx**2 + gy**2 + gz**2)
level = np.median(band)
# the sampled octant holds one quarter of a Brillouin zone
area = 4 * octant_area(band, speed, level, 0.03)
area_wide = 4 * octant_area(band, speed, level, 0.05)
# smearing rounds the change of slope where necks open
assert abs(area_wide / area - 1) < 0.02
area_ratio = area / (4 * np.pi * R**2)
L_shape = L / area_ratio
N_shape = n * L_shape**3

small_width = (1000 / n) ** (1 / 3)
orbitals = 9 * N_cell
storage = 16 * orbitals**2

print(f"lattice parameter (rough input): {a*1e9:.3f} nm")
print(f"cube edge (input): {L*1e9:.1f} nm")
print(f"resistivity at 300 K (rough input): {rho*1e8:.2f} uOhm cm")
print(f"atom density: {n*1e-27:.2f} per nm^3")
print(f"cube volume: {L**3*1e27:.0f} nm^3")
print(f"edge over lattice parameter: {L/a:.2f}")
print(f"atoms from density times volume: {N:.4e}")
print(f"atoms counted in tilted cube: {counted}")
print(f"whole cells per edge: {cells}")
print(f"edge of periodic supercell: {cells*a*1e9:.3f} nm")
print(f"atoms in periodic supercell: {N_cell}")
print(f"atoms for a 38 nm edge: {n*(38e-9)**3:.3e}")
print(f"atoms for a 40 nm edge: {n*(40e-9)**3:.3e}")
print(f"Fermi wavevector: {kF*1e-9:.2f} per nm")
print(f"free-electron Fermi speed: {vF*1e-6:.3f} nm/fs")
print(f"Fermi energy: {EF/e:.2f} eV")
print(f"mean free path from resistivity: {lam*1e9:.1f} nm")
print(f"free-electron scattering time: {tau*1e15:.1f} fs")
print(f"Boltzmann integral times resistivity: {sigma*rho:.5f}")
print(f"simulated fraction of flights longer than their mean: {crossing:.3f}")
print(f"free-electron scattering width hbar/tau: {width/e*1e3:.1f} meV")
print(f"free-electron energy step, edge = mean free path: {E_step/e*1e3:.1f} meV")
print(f"step over scattering width: {E_step/width:.3f}")
print(f"edge of a 1000-atom cube: {small_width*1e9:.2f} nm")
print(f"39 nm over that edge: {L/small_width:.1f}")
print(f"orbitals at 9 per atom: {orbitals:.3e}")
print(f"dense complex matrix storage: {storage*1e-15:.1f} PB")
print(f"temperature of use (input): {T_use:.0f} K")
print(f"Debye temperature (rough input): {T_debye:.0f} K")
print(f"resistivity ratio 378 K to 300 K: {rho_ratio:.3f}")
print(f"mean free path at 378 K: {L_hot*1e9:.1f} nm")
print(f"atoms in cube of that edge: {N_hot:.2e}")
print(f"model second-neighbour ratio (input): {r2:.2f}")
print(f"model Fermi level minus L-point energy: {level-3*r2:.3f} (model units)")
print(f"model Fermi area over sphere area: {area_ratio:.2f}")
print(f"mean free path with model area: {L_shape*1e9:.0f} nm")
print(f"atoms in cube of that edge: {N_shape:.1e}")
print(f"linear expansion coefficient (rough input): {alpha*1e6:.0f} ppm/K")
print(f"density loss by expansion to 378 K: {300*alpha*(T_use-T_room):.2f} %")
print(f"thermal energy over Fermi energy at 300 K: {kB*T_room/EF:.4f}")
print("tests ok")
```

Running it gives:

```
lattice parameter (rough input): 0.361 nm
cube edge (input): 39.0 nm
resistivity at 300 K (rough input): 1.70 uOhm cm
atom density: 85.02 per nm^3
cube volume: 59319 nm^3
edge over lattice parameter: 108.03
atoms from density times volume: 5.0435e+06
atoms counted in tilted cube: 5043500
whole cells per edge: 108
edge of periodic supercell: 38.988 nm
atoms in periodic supercell: 5038848
atoms for a 38 nm edge: 4.665e+06
atoms for a 40 nm edge: 5.441e+06
Fermi wavevector: 13.60 per nm
free-electron Fermi speed: 1.575 nm/fs
Fermi energy: 7.05 eV
mean free path from resistivity: 38.7 nm
free-electron scattering time: 24.6 fs
Boltzmann integral times resistivity: 1.00000
simulated fraction of flights longer than their mean: 0.368
free-electron scattering width hbar/tau: 26.8 meV
free-electron energy step, edge = mean free path: 168.4 meV
step over scattering width: 6.283
edge of a 1000-atom cube: 2.27 nm
39 nm over that edge: 17.1
orbitals at 9 per atom: 4.535e+07
dense complex matrix storage: 32.9 PB
temperature of use (input): 378 K
Debye temperature (rough input): 320 K
resistivity ratio 378 K to 300 K: 1.289
mean free path at 378 K: 30.2 nm
atoms in cube of that edge: 2.35e+06
model second-neighbour ratio (input): 0.10
model Fermi level minus L-point energy: 0.026 (model units)
model Fermi area over sphere area: 0.99
mean free path with model area: 39 nm
atoms in cube of that edge: 5.2e+06
linear expansion coefficient (rough input): 17 ppm/K
density loss by expansion to 378 K: 0.40 %
thermal energy over Fermi energy at 300 K: 0.0037
tests ok
```
